**Lobe area of an ideal memristor at high frequency**

The program tests that a memristor $v=M(q)i$, $dq/dt=i$, driven by $i=I_0\sin\omega t$ from charge $q_0$, has a signed lobe area that tends to $-(2/3)M'(q_0)I_0^3/\omega$. It asserts the expansion symbolically for a quartic $M$, and compares time integration of a film model with the slope-weighted integral at 0.1, 1 and 10 Hz. It also asserts the two remainder bounds, their orders in frequency, the equality of signed and geometric area for monotonic $M$, and the opposite sign of the second lobe. Two exceptional cases, zero initial slope and a square-root memristance, are asserted to decay with the powers $-2$ and $-1/2$. Separate simulations test the effect of a parallel capacitance and of linear state relaxation. In the output, the ratio of simulated to leading area falls from 1.106 at 0.1 Hz to 1.001 at 10 Hz. Later lines give rough sizes of effects that the ideal model neglects; with 10 pF of stray capacitance, the capacitive and memristive areas cancel near 40 Hz in the half-cycle with $i>0$; in the other half-cycle they add.

## Program and output

```python
# Result under test: for an ideal memristor v = M(q) i, dq/dt = i, driven by
# i = I0 sin(w t) from charge q0, the signed area of the i > 0 hysteresis lobe,
# A = integral of v di, tends to -(2/3) M'(q0) I0^3 / w at high frequency.
# Symbols: w angular frequency, a = I0/w charge amplitude, qc = q0 + a midpoint,
# x low-resistance fraction of the film, Qs charge scale of the logistic x(q).
# The example is an idealized film model with round, illustrative values.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp

pi = np.pi
nodes, weights = np.polynomial.legendre.leggauss(240)


def integrate(func, low, high):
    """Gauss-Legendre quadrature of a vectorized function."""
    half = 0.5 * (high - low)
    return half * np.sum(weights * func(low + half * (nodes + 1)))


def lobe(mem, q_start, amp, w, low=0.0, high=pi):
    """Signed area from its definition, integral of v di over phase."""
    def integrand(th):
        q = q_start + amp / w * (1 - np.cos(th))
        return mem(q) * amp**2 * np.sin(th) * np.cos(th)
    return integrate(integrand, low, high)


def geometric_lobe(mem, q_start, amp, w):
    """Unsigned area between the two voltage branches at equal current."""
    def integrand(th):
        rising = mem(q_start + amp / w * (1 - np.cos(th)))
        falling = mem(q_start + amp / w * (1 + np.cos(th)))
        return abs(rising - falling) * amp**2 * np.sin(th) * np.cos(th)
    return integrate(integrand, 0.0, pi / 2)


# ---------- example parameters (SI), round and rough ----------
thickness = 200e-9
radius = 2e-6
R_on, R_off = 1e4, 3e4
ion_mobility = 1e-14          # m^2/(V s), effective chosen value
I0 = 20e-6
x0 = 0.3
temperature = 300.0
dR = R_off - R_on
Qs = thickness**2 / (4 * ion_mobility * R_on)
q0 = Qs * np.log(x0 / (1 - x0))


def fraction(q):
    return 1 / (1 + np.exp(-q / Qs))


def M(q):
    return R_off - dR * fraction(q)


def M1(q):
    x = fraction(q)
    return -dR * x * (1 - x) / Qs


def M2(q):
    x = fraction(q)
    return -dR * x * (1 - x) * (1 - 2 * x) / Qs**2


def M3(q):
    u = fraction(q) * (1 - fraction(q))
    return -dR * u * (1 - 6 * u) / Qs**3


M0, slope0 = M(q0), M1(q0)
step = 1e-3 * Qs
for f, df in ((M, M1), (M1, M2), (M2, M3)):
    finite = (f(q0 + step) - f(q0 - step)) / (2 * step)
    assert abs(finite / df(q0) - 1) < 1e-4

# ---------- symbolic check with a general quartic memristance ----------
th_s, a_s = sp.symbols("theta a", positive=True)
m = sp.symbols("m0:5")
z_s = -a_s * sp.cos(th_s)
area_s = sum(m[k] * sp.integrate(sp.expand(z_s**k * sp.sin(th_s) * sp.cos(th_s)),
                               (th_s, 0, sp.pi)) for k in range(5))
third_derivative = 6 * m[3]
expected_s = -sp.Rational(2, 3) * a_s * m[1] - a_s**3 * third_derivative / 15
assert sp.simplify(area_s - expected_s) == 0

# ---------- time integration of the state equation ----------
frequencies = [0.1, 1.0, 10.0]
exact, leading, midpoint = [], [], []
for freq in frequencies:
    w = 2 * pi * freq
    a = I0 / w
    drift = 4 * ion_mobility * R_on * a / thickness**2

    def state_rhs(th, s):
        resistance = R_on * s[0] + R_off * (1 - s[0])
        return [drift * np.sin(th) * s[0] * (1 - s[0]),
                resistance / M0 * np.sin(th) * np.cos(th)]

    sol = solve_ivp(state_rhs, (0, pi), [x0, 0.0], method="DOP853",
                    rtol=1e-11, atol=1e-13)
    simulated = sol.y[1, -1] * I0**2 * M0
    qc = q0 + a
    weighted = -I0**2 * a * integrate(
        lambda x: M1(qc - a * x) * (1 - x**2) / 2, -1, 1)
    assert abs(simulated / weighted - 1) < 1e-6
    direct = lobe(M, q0, I0, w)
    assert abs(direct / weighted - 1) < 1e-8
    assert abs(geometric_lobe(M, q0, I0, w) / abs(direct) - 1) < 1e-8
    second = lobe(M, q0, I0, w, pi, 2 * pi)
    assert abs(second / direct + 1) < 1e-8
    lead = -2 / 3 * slope0 * I0**3 / w
    mid = -2 / 3 * M1(qc) * I0**3 / w
    charge_grid = np.linspace(q0, q0 + 2 * a, 2001)
    bound_start = 2 / 3 * I0**4 / w**2 * np.max(abs(M2(charge_grid)))
    bound_mid = I0**5 / (15 * w**3) * np.max(abs(M3(charge_grid)))
    rounding = 1e-13 * I0**2 * M0
    assert abs(direct - lead) <= bound_start + rounding
    assert abs(direct - mid) <= bound_mid + rounding
    exact.append(simulated)
    leading.append(lead)
    midpoint.append(mid)


# ---------- orders of the area and of the two remainders ----------
def decay_power(func, w):
    """Local exponent p in func ~ w^p from one doubling of frequency."""
    return np.log2(abs(func(2 * w) / func(w)))


w_test = I0 / (0.05 * Qs)
power_area = decay_power(lambda w: lobe(M, q0, I0, w), 20 * w_test)
power_start = decay_power(
    lambda w: lobe(M, q0, I0, w) + 2 / 3 * slope0 * I0**3 / w, w_test)
power_mid = decay_power(
    lambda w: lobe(M, q0 - I0 / w, I0, w) + 2 / 3 * slope0 * I0**3 / w, w_test)
assert abs(power_area + 1) < 0.005
assert abs(power_start + 2) < 0.05
assert abs(power_mid + 3) < 0.05

# ---------- cases outside the conditions of the theorem ----------
power_flat = decay_power(
    lambda w: lobe(lambda q: R_on + dR * (np.cosh(q / Qs) - 1), 0.0, I0, w),
    w_test)
power_root = decay_power(
    lambda w: lobe(lambda q: R_on + dR * np.sqrt(np.tanh(q / Qs)), 0.0, I0, w),
    w_test)
assert abs(power_flat + 2) < 0.02
assert abs(power_root + 0.5) < 0.02


def non_monotonic(q):
    z = q / (I0 / w_test) - 1
    return R_on + dR * (z**3 - 0.25 * z)


signed_nm = abs(lobe(non_monotonic, 0.0, I0, w_test))
geometric_nm = geometric_lobe(non_monotonic, 0.0, I0, w_test)
assert geometric_nm > 1.05 * signed_nm

# ---------- largest voltage split and mean dissipated power ----------
w1 = 2 * pi * 1.0
a1 = I0 / w1
phase = np.linspace(0, pi / 2, 20001)
split = I0 * np.sin(phase) * abs(M(q0 + a1 * (1 - np.cos(phase)))
                               - M(q0 + a1 * (1 + np.cos(phase))))
split_formula = abs(M1(q0 + a1)) * I0**2 / w1
assert abs(split.max() / split_formula - 1) < 1e-3


def mean_power(w):
    return integrate(lambda th: M(q0 + I0 / w * (1 - np.cos(th)))
                     * (I0 * np.sin(th))**2, 0, 2 * pi) / (2 * pi)


power_limit = M0 * I0**2 / 2
deviations = [abs(mean_power(2 * pi * f) / power_limit - 1) for f in frequencies]
assert deviations[0] > deviations[1] > deviations[2]
assert deviations[2] < 2e-3

# ---------- parallel capacitance: circuit simulation at predicted balance ----
C_balance = 4 * abs(slope0) * I0 / (3 * pi * w1**2 * M0**2)


def capacitor_lobe(capacitance, mem):
    """Area of the i > 0 half-cycle in units I0^2 M0, after a half-cycle lead-in."""
    lag = w1 * M0 * capacitance

    def rhs(th, s):
        branch = s[1] * M0 / mem(s[0] * Qs)
        return [a1 / Qs * branch, (np.sin(th) - branch) / lag,
                s[1] * np.cos(th)]

    start = [(q0 + a1) / Qs, 0.0, 0.0]
    options = dict(method="Radau", rtol=1e-7, atol=1e-10)
    lead_in = solve_ivp(rhs, (-pi, 0), start, **options).y[:, -1]
    lead_in[2] = 0.0
    return solve_ivp(rhs, (0, pi), lead_in, **options).y[2, -1]


memristive_relative = 2 / 3 * abs(slope0) * I0 / (w1 * M0)
net_relative = capacitor_lobe(C_balance, M)
resistor_relative = capacitor_lobe(C_balance, lambda q: M0)
assert abs(net_relative) < 0.02 * memristive_relative
assert abs(resistor_relative / (-pi / 2 * w1 * M0 * C_balance) - 1) < 0.01

# ---------- linear relaxation of the state: steady periodic lobe ----------
relax_ratio = 0.5


def relax_rhs(th, s):
    return [np.sin(th) - relax_ratio * s[0], s[0] * np.sin(th) * np.cos(th)]


settled = solve_ivp(relax_rhs, (0, 20 * pi), [0.0, 0.0], method="DOP853",
                    rtol=1e-10, atol=1e-12).y[:, -1]
relaxed = solve_ivp(relax_rhs, (0, pi), [settled[0], 0.0], method="DOP853",
                    rtol=1e-10, atol=1e-12).y[1, -1]
assert abs(relaxed / (-2 / 3 / (1 + relax_ratio**2)) - 1) < 1e-6

# ---------- sizes of neglected effects; rough material inputs ----------
kT_volt = const.k * temperature / const.e
stray_C = 10e-12
permittivity = 7 * const.epsilon_0
hole_mobility = 1e-4
substrate_kappa = 1.4
activation_eV = 0.5
hop_length = 0.3e-9
pad_area = pi * radius**2
film_C = permittivity * pad_area / thickness
f_cross = np.sqrt(4 * abs(slope0) * I0
                  / (3 * pi * (stray_C + film_C) * M0**2)) / (2 * pi)
relax_rate = pi**2 * ion_mobility * kT_volt / thickness**2
heating = power_limit / (4 * substrate_kappa * radius)
mobility_change = activation_eV / (kT_volt * temperature) * heating
peak_field = R_off * I0 / thickness
hop_argument = hop_length * peak_field / (2 * kT_volt)
hop_change = np.sinh(hop_argument) / hop_argument - 1
resistivity = M0 * pad_area / thickness
hole_density = 1 / (const.e * resistivity * hole_mobility)
scl_current = (9 / 8 * permittivity * hole_mobility * (M0 * I0)**2
               / thickness**3 * pad_area)

# ---------- printed numbers ----------
print(f"film thickness = {thickness*1e9:.0f} nm; pad radius = {radius*1e6:.0f} um")
print(f"R_on = {R_on/1e3:.0f} kohm; R_off = {R_off/1e3:.0f} kohm")
print(f"effective ion mobility = {ion_mobility*1e4:.1e} cm2/Vs")
print(f"current amplitude I0 = {I0*1e6:.0f} uA; temperature = {temperature:.0f} K")
print(f"initial fraction x0 = {x0:.2f}; charge scale Qs = {Qs*1e6:.1f} uC")
print(f"initial charge q0 = {q0*1e6:.2f} uC")
print(f"M(q0) = {M0/1e3:.2f} kohm; M'(q0) = {slope0*1e-6:.2f} ohm/uC")
print(f"M''(q0) = {M2(q0)*1e-12:.4f} ohm/uC^2")
for f, ex, le, mi in zip(frequencies, exact, leading, midpoint):
    print(f"f = {f:g} Hz: omega = {2*pi*f:.4f} rad/s; "
          f"a = {I0/(2*pi*f)*1e6:.4f} uC")
    print(f"  lobe area, simulated = {ex*1e9:.4f} nW")
    print(f"  leading area, slope at q0 = {le*1e9:.4f} nW; "
          f"simulated/leading = {ex/le:.5f}")
    print(f"  leading area, slope at midpoint = {mi*1e9:.4f} nW; "
          f"simulated/leading = {ex/mi:.6f}")
print(f"area exponent = {power_area:.4f}")
print(f"remainder exponent, fixed q0 = {power_start:.3f}")
print(f"remainder exponent, fixed midpoint = {power_mid:.3f}")
print(f"area exponent, zero initial slope = {power_flat:.3f}")
print(f"area exponent, square-root memristance = {power_root:.3f}")
print(f"non-monotonic case: geometric/signed area = {geometric_nm/signed_nm:.3f}")
print(f"largest branch split at 1 Hz = {split.max()*1e3:.3f} mV "
      f"(formula {split_formula*1e3:.3f} mV)")
print(f"mean power at 10 Hz = {mean_power(2*pi*10)*1e6:.4f} uW; "
      f"limit = {power_limit*1e6:.4f} uW")
print(f"rough stray capacitance = {stray_C*1e12:.0f} pF; "
      f"film capacitance = {film_C*1e15:.2f} fF")
print(f"frequency where capacitive and memristive lobes balance = {f_cross:.1f} Hz")
print(f"balance test: net/memristive area = {net_relative/memristive_relative:.1e}")
print(f"diffusion rate of ions alone = {relax_rate:.4f} 1/s; "
      f"time = {1/relax_rate:.1f} s")
for f in frequencies:
    print(f"linear-model relaxation factor of steady lobe at {f:g} Hz = "
          f"{1/(1+(relax_rate/(2*pi*f))**2):.5f}")
print(f"rough substrate conductivity = {substrate_kappa:.1f} W/(m K); "
      f"activation = {activation_eV:.1f} eV")
print(f"mean heating = {heating:.2f} K; ion mobility change = "
      f"{100*mobility_change:.1f} %")
print(f"peak field in resistive part = {peak_field*1e-8:.3f} MV/cm")
print(f"hop length = {hop_length*1e9:.1f} nm; field-enhanced hopping = "
      f"{100*hop_change:.4f} %")
print(f"mean film resistivity = {resistivity*100:.0f} ohm cm")
print(f"rough hole mobility = {hole_mobility*1e4:.0f} cm2/Vs; "
      f"hole density = {hole_density*1e-6:.1e} cm^-3")
print(f"relative permittivity = {permittivity/const.epsilon_0:.0f}; "
      f"space-charge/ohmic current at peak = {scl_current/I0:.3f}")
print("all assertions hold")
```

Running it gives:

```
film thickness = 200 nm; pad radius = 2 um
R_on = 10 kohm; R_off = 30 kohm
effective ion mobility = 1.0e-10 cm2/Vs
current amplitude I0 = 20 uA; temperature = 300 K
initial fraction x0 = 0.30; charge scale Qs = 100.0 uC
initial charge q0 = -84.73 uC
M(q0) = 24.00 kohm; M'(q0) = -42.00 ohm/uC
M''(q0) = -0.1680 ohm/uC^2
f = 0.1 Hz: omega = 0.6283 rad/s; a = 31.8310 uC
  lobe area, simulated = 394.4577 nW
  leading area, slope at q0 = 356.5071 nW; simulated/leading = 1.10645
  leading area, slope at midpoint = 396.0542 nW; simulated/leading = 0.995969
f = 1 Hz: omega = 6.2832 rad/s; a = 3.1831 uC
  lobe area, simulated = 36.0988 nW
  leading area, slope at q0 = 35.6507 nW; simulated/leading = 1.01257
  leading area, slope at midpoint = 36.0998 nW; simulated/leading = 0.999972
f = 10 Hz: omega = 62.8319 rad/s; a = 0.3183 uC
  lobe area, simulated = 3.5696 nW
  leading area, slope at q0 = 3.5651 nW; simulated/leading = 1.00127
  leading area, slope at midpoint = 3.5696 nW; simulated/leading = 1.000000
area exponent = -1.0007
remainder exponent, fixed q0 = -1.985
remainder exponent, fixed midpoint = -3.000
area exponent, zero initial slope = -2.001
area exponent, square-root memristance = -0.498
non-monotonic case: geometric/signed area = 1.071
largest branch split at 1 Hz = 2.707 mV (formula 2.707 mV)
mean power at 10 Hz = 4.7973 uW; limit = 4.8000 uW
rough stray capacitance = 10 pF; film capacitance = 3.89 fF
frequency where capacitive and memristive lobes balance = 39.6 Hz
balance test: net/memristive area = -7.2e-05
diffusion rate of ions alone = 0.0638 1/s; time = 15.7 s
linear-model relaxation factor of steady lobe at 0.1 Hz = 0.98980
linear-model relaxation factor of steady lobe at 1 Hz = 0.99990
linear-model relaxation factor of steady lobe at 10 Hz = 1.00000
rough substrate conductivity = 1.4 W/(m K); activation = 0.5 eV
mean heating = 0.43 K; ion mobility change = 2.8 %
peak field in resistive part = 0.030 MV/cm
hop length = 0.3 nm; field-enhanced hopping = 0.0051 %
mean film resistivity = 151 ohm cm
rough hole mobility = 1 cm2/Vs; hole density = 4.1e+16 cm^-3
relative permittivity = 7; space-charge/ohmic current at peak = 0.126
all assertions hold
```
